# Schottky heat-capacity peak of hydrogen tunnelling beside oxygen in niobium: test program

```python
"""
Result under test: a hydrogen atom shared by two equivalent sites, with full
level splitting Delta, has a single heat-capacity maximum at
    T_peak = Delta / (x_peak k_B),   x_peak tanh(x_peak/2) = 2,
of height k_B (x_peak^2/4 - 1).  For Delta = 0.23 meV this lies near 1.1 K.
Symbols: Delta = splitting without site asymmetry; epsilon = site asymmetry;
sigma = rms epsilon; x = level separation/(k_B T).
Energies are in meV, temperatures in K, and heat capacity per H in k_B.
The niobium data are rough typical values.  The one-dimensional well is a
model whose barrier is fitted to Delta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh
from scipy.optimize import brentq, minimize_scalar

MEV = const.e * 1e-3
KB = const.k / MEV
H_MEV_PS = const.h / MEV * 1e12
R_MJ = const.R * 1e3

delta = 0.23
lattice_nm = 0.330
debye_K = 275.0
gamma_mJ = 7.8
tc_K = 9.2
h_per_nb = 0.002


def schottky(separation, temperature):
    half_x = separation / (2 * KB * temperature)
    return (half_x / np.cosh(half_x))**2


def capacity_from_levels(levels, temperature):
    energy = np.asarray(levels) - np.min(levels)
    weight = np.exp(-energy / (KB * temperature))
    weight /= weight.sum()
    mean = weight @ energy
    return weight @ (energy - mean)**2 / (KB * temperature)**2


def find_peak(function, low, high):
    found = minimize_scalar(lambda t: -function(t), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


# Peak from the derived condition
x_peak = brentq(lambda x: x * np.tanh(x / 2) - 2, 1, 4)
t_peak = delta / (x_peak * KB)
height = x_peak**2 / 4 - 1
upper_population = 1 / (1 + np.exp(x_peak))

# Heat capacity from its definition dU/dT, using a matrix exponential


def site_matrix(epsilon):
    return 0.5 * np.array([[epsilon, -delta], [-delta, -epsilon]])


def internal_energy(matrix, temperature):
    boltzmann = expm(-matrix / (KB * temperature))
    return np.trace(matrix @ boltzmann) / np.trace(boltzmann)


for epsilon in (0.0, 0.15):
    matrix = site_matrix(epsilon)
    separation = np.hypot(delta, epsilon)
    assert abs(np.ptp(np.linalg.eigvalsh(matrix)) - separation) < 1e-12
    for temp in (0.5, 1.1, 3.0):
        step = 1e-4 * temp
        slope = (internal_energy(matrix, temp + step)
                 - internal_energy(matrix, temp - step)) / (2 * step * KB)
        assert abs(slope - schottky(separation, temp)) < 1e-6

# One maximum only, on a wide temperature scan
scan = np.geomspace(0.15, 50, 4000)
slopes = np.sign(np.diff(schottky(delta, scan)))
assert np.count_nonzero(np.diff(slopes)) == 1

# Double well with position u in units of half the site distance
site_distance_nm = lattice_nm / (2 * np.sqrt(2))
half_distance_m = site_distance_nm * 0.5e-9


def well_matrix(barrier, mass, points=101, edge=2.5):
    grid = np.linspace(-edge, edge, points)
    spacing = grid[1] - grid[0]
    kinetic_unit = const.hbar**2 / (2 * mass * half_distance_m**2) / MEV
    index = np.arange(points)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    kinetic = kinetic * kinetic_unit / spacing**2
    return grid, kinetic + np.diag(barrier * (grid**2 - 1)**2)


def well_splitting(barrier, mass, **options):
    levels = np.linalg.eigvalsh(well_matrix(barrier, mass, **options)[1])
    return levels[1] - levels[0]


barrier = brentq(lambda b: well_splitting(b, const.m_p) - delta, 100, 600,
                 xtol=1e-10)
grid, well = well_matrix(barrier, const.m_p)
levels, states = eigh(well)
next_level = levels[2] - levels[0]
grid_shift = well_splitting(barrier, const.m_p, points=151, edge=2.8) - delta
assert abs(grid_shift) < 1e-5
assert next_level > 100 * KB * t_peak

# The full set of well levels must reproduce the two-level peak
t_full, height_full = find_peak(
    lambda t: capacity_from_levels(levels, t), 0.4, 3)
assert abs(t_full / t_peak - 1) < 1e-6
assert abs(height_full - height) < 1e-8

# A packet made in the right half alone must cross after h/(2 Delta)
right = grid > 0
packet = np.zeros(len(grid))
packet[right] = eigh(well[np.ix_(right, right)])[1][:, 0]
transfer_ps = H_MEV_PS / (2 * delta)
phase = np.exp(-2j * np.pi * (levels - levels[0]) * transfer_ps / H_MEV_PS)
moved = states @ (phase * (states.T @ packet))
left_probability = np.sum(np.abs(moved[grid < 0])**2)
assert left_probability > 0.95

# Heavier mass in the same well
deuteron_mass = const.physical_constants["deuteron mass"][0]
delta_d = well_splitting(barrier, deuteron_mass)
t_peak_d = delta_d / (x_peak * KB)
levels_d = np.linalg.eigvalsh(well_matrix(barrier, deuteron_mass)[1])
t_full_d, _ = find_peak(lambda t: capacity_from_levels(levels_d, t),
                        0.4 * t_peak_d, 3 * t_peak_d)
assert delta_d < delta / 5
assert abs(t_full_d / t_peak_d - 1) < 1e-5

# Entropy and equal degeneracy
entropy = quad(lambda s: capacity_from_levels([0, delta], np.exp(s)),
               np.log(0.01), np.log(1e4), limit=200)[0]
assert abs(entropy - np.log(2)) < 1e-7
repeated = np.linalg.eigvalsh(np.kron(np.eye(4), site_matrix(0)))
assert abs(capacity_from_levels(repeated, 0.9) - schottky(delta, 0.9)) < 1e-12

# Random site asymmetry with a normal distribution
normal_grid = np.linspace(-8, 8, 801)
normal_weight = np.exp(-normal_grid**2 / 2)
normal_weight /= normal_weight.sum()


def asymmetric_peak(sigma):
    separations = np.hypot(delta, sigma * normal_grid)
    return find_peak(lambda t: normal_weight @ schottky(separations, t),
                     0.4, 3)


small_sigma = 0.005
measured_shift = asymmetric_peak(small_sigma)[0] / t_peak - 1
predicted_shift = small_sigma**2 / (2 * delta**2)
assert abs(measured_shift / predicted_shift - 1) < 0.02
asymmetry_results = [(s, *asymmetric_peak(s)) for s in (0.05, 0.10, 0.20)]

# Niobium background, per mole of niobium


def lattice_capacity(temperature):
    limit = min(debye_K / temperature, 60)
    integral = quad(lambda y: y**4 / (4 * np.sinh(y / 2)**2), 0, limit)[0]
    return 9 * R_MJ * (temperature / debye_K)**3 * integral


def electron_ratio(reduced_gap):
    def integrand(y):
        energy = np.hypot(y, reduced_gap)
        return energy**2 / (4 * np.cosh(energy / 2)**2)
    return 6 / np.pi**2 * quad(integrand, 0, 60, epsabs=1e-13, limit=200)[0]


def electron_capacity(temperature):
    # The gap is held at its low-temperature value, valid well below tc_K.
    # The weak-coupling ratio 1.764 is a rough choice: niobium's is nearer 1.9,
    # which makes this small term smaller still near the hydrogen peak.
    return (gamma_mJ * temperature
            * electron_ratio(1.764 * tc_K / temperature))


def total_capacity(temperature):
    return (h_per_nb * R_MJ * schottky(delta, temperature)
            + lattice_capacity(temperature) + electron_capacity(temperature))


cubic_law = 12 * np.pi**4 / 5 * R_MJ * (t_peak / debye_K)**3
assert abs(lattice_capacity(t_peak) / cubic_law - 1) < 1e-7
assert abs(electron_ratio(0) - 1) < 1e-8
t_total, total_height = find_peak(total_capacity, 0.7, 2.0)
signal = h_per_nb * R_MJ * height
assert signal > 10 * (lattice_capacity(t_peak) + electron_capacity(t_peak))
assert t_total > t_peak
assert abs(t_peak - 1.1) < 0.05

print(f"Splitting Delta: {delta:.3f} meV")
print(f"Delta/k_B: {delta / KB:.4f} K")
print(f"Root x_peak: {x_peak:.5f} (no unit)")
print(f"Peak temperature: {t_peak:.4f} K")
print(f"Peak height per H: {height:.5f} k_B")
print(f"Peak height per mole of H: {height * const.R:.4f} J/(mol K)")
print(f"Upper-level population at peak: {upper_population:.4f} (no unit)")
print(f"Peak if 0.23 meV is the matrix element: {2 * t_peak:.4f} K")
print(f"Peak for Delta = 0.225 meV: {0.225 / (x_peak * KB):.4f} K")
print(f"Peak for Delta = 0.235 meV: {0.235 / (x_peak * KB):.4f} K")
print(f"Area under C/T per H: {entropy:.6f} k_B")
print(f"Site-to-site transfer time: {transfer_ps:.3f} ps")
print(f"Lattice parameter (rough): {lattice_nm:.3f} nm")
print(f"Site distance: {site_distance_nm:.4f} nm")
print(f"Fitted model barrier: {barrier:.2f} meV")
print(f"Next vibrational level above ground: {next_level:.2f} meV")
print(f"Splitting shift on finer, wider grid: {grid_shift:.1e} meV")
print(f"Peak from all model-well levels: {t_full:.4f} K")
print(f"Probability across after transfer: {left_probability:.4f} (no unit)")
print(f"Deuteron splitting in same well: {delta_d:.5f} meV")
print(f"Deuteron peak in same well: {t_peak_d:.4f} K")
print(f"Test asymmetry width: {small_sigma:.3f} meV")
print(f"Relative peak shift, averaged: {measured_shift:.4e} (no unit)")
print(f"Relative peak shift, formula: {predicted_shift:.4e} (no unit)")
for sigma, temp, value in asymmetry_results:
    print(f"Asymmetry rms {sigma:.2f} meV: peak {temp:.4f} K, "
          f"height {value:.4f} k_B")
print(f"Trapped H per Nb: {h_per_nb:.4f} (no unit)")
print(f"Debye temperature (rough): {debye_K:.0f} K")
print(f"Electronic coefficient (rough): {gamma_mJ:.1f} mJ/(mol K^2)")
print(f"Superconducting transition (rough): {tc_K:.1f} K")
print(f"Schottky term at its peak: {signal:.4f} mJ/(mol K)")
print(f"Lattice term there: {lattice_capacity(t_peak):.4f} mJ/(mol K)")
print(f"Superconducting electron term there: "
      f"{electron_capacity(t_peak):.5f} mJ/(mol K)")
print(f"Normal-state electron term there: "
      f"{gamma_mJ * t_peak:.4f} mJ/(mol K)")
print(f"Local maximum of total heat capacity: {t_total:.4f} K")
print(f"Total heat capacity at that maximum: {total_height:.4f} mJ/(mol K)")
print("finished without a failed check")
```

Printed output:

```
Splitting Delta: 0.230 meV
Delta/k_B: 2.6690 K
Root x_peak: 2.39936 (no unit)
Peak temperature: 1.1124 K
Peak height per H: 0.43923 k_B
Peak height per mole of H: 3.6520 J/(mol K)
Upper-level population at peak: 0.0832 (no unit)
Peak if 0.23 meV is the matrix element: 2.2248 K
Peak for Delta = 0.225 meV: 1.0882 K
Peak for Delta = 0.235 meV: 1.1366 K
Area under C/T per H: 0.693147 k_B
Site-to-site transfer time: 8.991 ps
Lattice parameter (rough): 0.330 nm
Site distance: 0.1167 nm
Fitted model barrier: 245.37 meV
Next vibrational level above ground: 124.86 meV
Splitting shift on finer, wider grid: 2.5e-13 meV
Peak from all model-well levels: 1.1124 K
Probability across after transfer: 0.9992 (no unit)
Deuteron splitting in same well: 0.00611 meV
Deuteron peak in same well: 0.0295 K
Test asymmetry width: 0.005 meV
Relative peak shift, averaged: 2.3621e-04 (no unit)
Relative peak shift, formula: 2.3629e-04 (no unit)
Asymmetry rms 0.05 meV: peak 1.1377 K, height 0.4387 k_B
Asymmetry rms 0.10 meV: peak 1.2036 K, height 0.4338 k_B
Asymmetry rms 0.20 meV: peak 1.3913 K, height 0.4097 k_B
Trapped H per Nb: 0.0020 (no unit)
Debye temperature (rough): 275 K
Electronic coefficient (rough): 7.8 mJ/(mol K^2)
Superconducting transition (rough): 9.2 K
Schottky term at its peak: 7.3039 mJ/(mol K)
Lattice term there: 0.1287 mJ/(mol K)
Superconducting electron term there: 0.00273 mJ/(mol K)
Normal-state electron term there: 8.6767 mJ/(mol K)
Local maximum of total heat capacity: 1.1373 K
Total heat capacity at that maximum: 7.4399 mJ/(mol K)
finished without a failed check
```
